# Redheffer star products for oblique phonon transmission through thick superlattices

**Result.** Let a piece of a layered solid have the scattering matrix $(r,t',t,r')$: $r$ and $t$ are its reflection and transmission matrices for waves arriving from the left, $r'$ and $t'$ those for waves arriving from the right. Piece 1 followed by piece 2 has, with $D=I-r_1'r_2$,

$$t=t_2D^{-1}t_1,\qquad r=r_1+t_1'r_2D^{-1}t_1,$$
$$r'=r_2'+t_2D^{-1}r_1't_2',\qquad t'=t_1'\left(t_2'+r_2D^{-1}r_1't_2'\right).$$

This is the Redheffer star product. Layer thicknesses enter through factors $e^{iqd}$ of modulus at most one, so no growing exponential is formed. A transfer-matrix product does form them when a wave of the periodic stack decays from period to period. The relative error of its transmission grows roughly as $\epsilon e^{(\gamma_1-\gamma_2)N}$, where $\epsilon$ is the machine precision, $N$ the number of periods and $\gamma_1\ge\gamma_2\ge0$ the growth exponents per period. If $\gamma_1$ clearly exceeds $\gamma_2$, the digits are lost long before the product overflows. The star product has its own failure mode: $D$ is singular if the joined pieces hold a bound wave.

## Waves in one layer

Each layer is a lossless cubic elastic continuum with axes along $x,y,z$, stacked along $z$ and perfectly bonded. Fields vary as $e^{i(k_xx-\omega t)}$, and displacements lie in the $xz$ plane. Motion along $y$ decouples by symmetry. With a prime on a field denoting $d/dz$, Hooke's law is

$$\sigma_{xx}=iC_{11}k_xu_x+C_{12}u_z',\quad \sigma_{zz}=iC_{12}k_xu_x+C_{11}u_z',\quad \sigma_{xz}=C_{44}(u_x'+ik_xu_z),$$

and Newton's law is

$$-\rho\omega^2u_x=ik_x\sigma_{xx}+\sigma_{xz}',\qquad -\rho\omega^2u_z=ik_x\sigma_{xz}+\sigma_{zz}'.$$

The four quantities $f=(u_x,u_z,\sigma_{xz},\sigma_{zz})$ are continuous at a bonded interface. Insert $e^{iqz}$ and define $m=C_{12}+C_{44}$, $a=C_{11}k_x^2-\rho\omega^2$, $b=C_{44}k_x^2-\rho\omega^2$ and $X=q^2$. Newton's law becomes

$$(a+C_{44}X)u_x+mk_xq\,u_z=0,\qquad mk_xq\,u_x+(b+C_{11}X)u_z=0.$$

A nonzero solution needs $(a+C_{44}X)(b+C_{11}X)-m^2k_x^2X=0$, or

$$C_{11}C_{44}X^2+\left(C_{11}a+C_{44}b-m^2k_x^2\right)X+ab=0.$$

The product of the roots is $ab/(C_{11}C_{44})$. If $b<0<a$, one root is positive and one negative: a quasi-transverse wave travels and a quasi-longitudinal wave is evanescent. If both $a$ and $b$ are positive, the roots may be two positive numbers, two negative numbers or a complex pair.

The polarization is $(mk_xq,\,-(a+C_{44}X))$ from the first equation or $(b+C_{11}X,\,-mk_xq)$ from the second. One of them vanishes at normal incidence, so the code takes the longer. The tractions are $\sigma_{xz}=iC_{44}(qu_x+k_xu_z)$ and $\sigma_{zz}=i(C_{12}k_xu_x+C_{11}qu_z)$.

## Which wave is forward

Let $u$ now be the pair $(u_x,u_z)$ and $\sigma$ the pair $(\sigma_{xz},\sigma_{zz})$. The mean power per area along $+z$ is $-\tfrac12\mathrm{Re}(\sigma\cdot v^*)$. With $v=-i\omega u$ it equals

$$P=\tfrac{\omega}{2}\,\mathrm{Im}(u^\dagger\sigma).$$

A forward wave has $P>0$ if $q$ is real and $\mathrm{Im}\,q>0$ otherwise. The sign of a real $q$ is not a safe guide, because energy and phase can move oppositely along $z$ in an anisotropic crystal. Backward waves follow from the mirror $z\to-z$, which turns $(u_x,u_z,\sigma_{xz},\sigma_{zz})$ into $(u_x,-u_z,-\sigma_{xz},\sigma_{zz})$ and $q$ into $-q$.

Power can be counted wave by wave for the following reason. For two solutions $f,g$ at the same real $\omega,k_x$, Newton's law gives

$$\frac{d}{dz}(u_f^\dagger\sigma_g)=-\rho\omega^2u_f^\dagger u_g+e_f^\dagger Ce_g,$$

where $e=(ik_xu_x,\,u_z',\,u_x'+ik_xu_z)$ is the strain and $C$ the real symmetric stiffness matrix. Exchanging $f$ and $g$ and conjugating leaves the right side unchanged. Hence $J(f,g)=u_f^\dagger\sigma_g-\sigma_f^\dagger u_g$ does not depend on $z$. For two waves of one medium $J$ varies as $e^{i(q_g-q_f^*)z}$, so it vanishes unless $q_g=q_f^*$. Different travelling waves therefore carry power independently, and evanescent waves of one direction carry none by themselves.

Scale each travelling wave to $|\mathrm{Im}(u^\dagger\sigma)|=1$. Then $|t_{ij}|^2$ and $|r_{ij}|^2$ are power fractions, and they sum to one over the travelling outgoing waves for each travelling incident wave.

## Interface, layer and star product

Collect forward states as columns of $F$ and backward states as columns of $G$. At an interface from medium $A$ to medium $B$, continuity reads $F_Aa_++G_Aa_-=F_Bb_++G_Bb_-$. Moving outgoing amplitudes to the left gives

$$\begin{pmatrix}-G_A&F_B\end{pmatrix}\begin{pmatrix}a_-\\b_+\end{pmatrix}=\begin{pmatrix}F_A&-G_B\end{pmatrix}\begin{pmatrix}a_+\\b_-\end{pmatrix}.$$

One $4\times4$ solve yields the blocks $r,t'$ (upper rows) and $t,r'$ (lower rows). A layer of thickness $d$ has $r=r'=0$ and $t=t'=\varphi=\mathrm{diag}(e^{iq_jd})$, with the forward $q_j$. The same $\varphi$ serves both directions, because a backward wave is followed along its own direction of travel or decay.

Now join two pieces. Let $\alpha$ arrive from the left and $\beta$ from the right, and let $c$ and $e$ be the right-going and left-going amplitudes at the cut:

$$c=t_1\alpha+r_1'e,\qquad e=r_2c+t_2'\beta.$$

Substituting $e$ into the first equation gives $(I-r_1'r_2)c=t_1\alpha+r_1't_2'\beta$, hence

$$c=D^{-1}t_1\alpha+D^{-1}r_1't_2'\beta.$$

The outgoing amplitudes are $r_1\alpha+t_1'e$ on the left and $t_2c+r_2'\beta$ on the right. Inserting $c$ and $e$ and collecting the coefficients of $\alpha$ and $\beta$ gives the four formulas at the top. Expanded in powers of $r_1'r_2$, where that series converges, $D^{-1}$ sums the round trips between the pieces.

## Pseudocode and cost

```
cell = interface(GaAs, AlAs) * layer(AlAs, dB)
       * interface(AlAs, GaAs) * layer(GaAs, dA)
result = none
while N > 0:
    if N is odd:
        result = cell if result is none
                 else result * cell
    N = N div 2
    if N > 0: cell = cell * cell
```

Here `*` is the star product. With $n$ waves per direction ($n=2$ here) it costs eight $n\times n$ products and one factorization of $D$ with $2n$ right-hand sides, so the work scales as $n^3$. Doubling reaches 1024 periods in 10 star products instead of 1023. A disordered stack has no repeated blocks to double and needs $N-1$ products, but the matrices of its distinct cells can be stored.

## Why the transfer product fails

The transfer method writes the left amplitudes as $Q$ times the right ones. With nothing incident from the right, $a_+=Q_{11}b_+$, so $t=Q_{11}^{-1}$. Conservation of $J$ makes the eigenvalues of one period occur in pairs $\lambda,1/\lambda^*$, so the exponents are $\pm\gamma_1,\pm\gamma_2$. For generic coupling to the outer waves, the singular values of $Q_{11}$ scale as $e^{\gamma_1N}$ and $e^{\gamma_2N}$. The larger transmission, of order $e^{-\gamma_2N}$, comes from the smaller of them.

Rounding perturbs $Q_{11}$ by about $\epsilon e^{\gamma_1N}$ without regard to its structure. To first order $\delta t=-t\,\delta Q_{11}\,t$, of size $\epsilon e^{(\gamma_1-2\gamma_2)N}$. Division by $e^{-\gamma_2N}$ gives the relative error $\epsilon e^{(\gamma_1-\gamma_2)N}$. This is a scaling estimate, not a bound.

## Example: a GaAs/AlAs phonon filter

The parameters are model inputs, only roughly those of the real crystals: $(C_{11},C_{12},C_{44})=(119,54,59)$ GPa and $\rho=5.32$ g/cm³ for GaAs; $(120,57,59)$ GPa and 3.76 g/cm³ for AlAs. Each layer has 18 monolayers of 0.283 nm, or 5.094 nm. GaAs also fills both outer half-spaces. The frequency is 0.3 THz, where the thermal energy spectrum, proportional to $x^3/(e^x-1)$ with $x=hf/k_BT$, peaks at 5.1 K.

A quasi-transverse wave arrives at angle $\theta$ between its wave vector and $z$. Setting $k_x=k\sin\theta$ and $q=k\cos\theta$ in the wave equations gives its phase speed $c$ as the lower eigenvalue:

$$2\rho c^2=C_{11}+C_{44}-\sqrt{(C_{11}-C_{44})^2\cos^22\theta+m^2\sin^22\theta}.$$

At 36° this gives $k_x=\omega\sin\theta/c=0.4353$ nm⁻¹. The longitudinal wave in GaAs becomes evanescent where $a=0$, at 33.3°. At 36° its $q$ is $0.1057i$ nm⁻¹ in GaAs and $0.1116i$ nm⁻¹ in AlAs, while the transverse $q$ is real in both. The decay summed over one period is $(0.1057+0.1116)\times5.094=1.107$. The eigenvalues of the period matrix give $\gamma_1=1.324$ and $\gamma_2=0$ to rounding. The simple sum is too low because it ignores scattering at the interfaces.

In double precision the estimate $\epsilon e^{\gamma_1N}$ reaches 1% at about 24 periods and unity at $\ln(1/\epsilon)/\gamma_1=27.2$. The computed transfer error first exceeds 1% at $N=27$, so the estimate's unknown prefactor is below one here. The rate is the better test: 0.558 digits are lost per period, against $\gamma_1/\ln10=0.575$. The entries of the matrix product overflow at $N=536$; the logarithm of the largest double divided by $\gamma_1$ gives 535.9. Long before that the transfer method returns finite, wrong numbers:

| $N$ | $T$, star | $T$, transfer |
|---|---|---|
| 20 | 0.9976 | 0.9976 |
| 30 | 0.9910 | 8.8 |
| 40 | 0.9833 | $1.8\times10^{-12}$ |
| 100 | 0.9997 | $6\times10^{-79}$ |

The wrong entries are rounding noise: they, and the period at which the error passes 1%, change with the order of the arithmetic (the latter by a couple of periods), and the block may also come out exactly singular. The value at 30 violates power conservation. Those at 40 and 100 could pass for a stop band. At 10°, with the frequency and layers unchanged, no exponent is positive, and the transfer amplitude differs from the star result by a relative $1.7\times10^{-13}$ after 1024 periods. The gap $\gamma_1-\gamma_2$ between the growth exponents, not the number of layers, does the damage. At 30°, where both exponents equal 0.352, the product grows but the transfer amplitude keeps a relative error below $10^{-12}$ after 600 periods.

At 36° and 1024 periods the star product gives $T=0.9866$. Its amplitude differs by a relative $6.5\times10^{-13}$ from a solution that integrates the equations for $f$ by matrix exponentials in 700-digit arithmetic.

The angle scan for 100 periods shows other regimes. $T$ is the power fraction leaving as the transverse wave.

| Angle | $T$ |
|---|---|
| 10° | 0.983 |
| 30° | $1.2\times10^{-30}$ |
| 36° | 0.9997 |
| 40° | 0.996 |
| 45° | 0.180 |

At 30° the stack is in a stop band. The eigenvalues of the period matrix give $\gamma_1=\gamma_2=0.352$. The factor $e^{-2\gamma_2N}$ is then $2.9\times10^{-31}$, and $T$ exceeds it by a prefactor of about four. At 40° the forward waves in AlAs have $q=0.4289$ and $-0.0798$ nm⁻¹: the second carries energy forward while its phase runs backward. Sorting by the sign of $q$ would mislabel it and give wrong power fractions at a single interface with an AlAs half-space. Inside a finite AlAs layer the swap does not change the final $T$, because the amplitudes of both waves are eliminated.

At 45° both AlAs waves decay, with $q=\pm0.3045+0.1214i$ nm⁻¹, yet 18% of the power crosses 100 periods. The decaying fields reach across each AlAs layer to the next GaAs layer, and the period matrix gives $\gamma_1=\gamma_2=0$ to rounding: both waves of the periodic stack travel. Thinner AlAs does not guarantee this. Both waves keep travelling down to about 0.52 of the AlAs thickness, but with the thickness halved one wave travels and the other decays with exponent 0.131 per period.

## Failure modes of the star product

If $D$ is singular, some $c\ne0$ satisfies $c=r_1'r_2c$. With $e=r_2c$ this is a field without incoming waves. Power conservation then forbids travelling outgoing waves, so the field is bound. Conversely, a bound wave of the joined pieces has $c\ne0$ and makes $D$ singular; with $c=0$ the field would vanish everywhere.

A GaAs slab between AlAs half-spaces at the $k_x$ of 45° incidence shows this. The smallest singular value of $I-r_L\varphi r_R\varphi$, where $r_L,r_R$ are the wall reflections seen from the slab, was minimized over thickness. It falls to $8\times10^{-9}$ at 5.183 nm, close to the layer thickness used here.

For this reason the cuts between cells are placed in GaAs, where the incident wave travels. This lets a trapped field leak, although isolated bound states remain possible in principle. The condition number of $D$ should be monitored; in the ten doublings at 36° it stays below 1.1.

Two further cases need care. At $X=0$ two of the four waves coincide, and at a nonzero double root of the quadratic all four coincide in pairs. The basis then degenerates; a small shift of angle avoids the point. In a very deep stop band $t$ may underflow to zero, so a separate scale factor is needed if $\ln T$ is wanted.

## Thickness disorder

Let each layer independently gain or lose one monolayer or stay unchanged, with equal probabilities. For long stacks the larger transmission singular value decays with the second Lyapunov exponent, the disordered counterpart of $\gamma_2$, so the mean of $\ln T$ should fall by $2\gamma_2$ per period.

Over 300 random stacks at 36° the fall between 400 and 1600 periods is $(6.3\pm0.4)\times10^{-4}$ per period. Separate random products of state matrices, with two vectors kept orthogonal by QR factorization, give $2\gamma_2=(4.6\pm1.1)\times10^{-4}$. These errors are statistical only, and finite-length transients bias both estimates. With 1500 stacks over the same window, the fall is $(6.4\pm0.2)\times10^{-4}$ and the orthogonalized products give $(8.3\pm0.2)\times10^{-4}$. The comparison therefore supports the order of magnitude of $2\gamma_2$, not a precise value. The fall over the 300 stacks means a decay length of 10.188 nm$/(6.3\times10^{-4})\approx16$ µm. This length is uncertain by about 1 µm. At 100 periods the typical transmission $e^{\langle\ln T\rangle}$ lies between 0.92 and 0.93.

## What a real filter changes

GaAs and AlAs are nearly lattice matched and are grown as superlattices with layers of a few nanometres. A stack of 100 periods is about 1 µm thick; the one of 1024 periods, about 10 µm, serves here as a numerical trial. Real stacks break several assumptions:

- **Lattice dispersion.** A chain with one plane per monolayer lowers the frequency by 0.18% at this wave number. A quadratic correction fitted to a rough transverse zone-edge frequency of 2.4 THz gives 0.26%. The group delay, the derivative of the phase of $t$ with respect to $\omega$ at fixed $k_x$, is 423 ps for 100 periods. With the GaAs shift used for both materials, the phase drift is $0.0026\times1.885\times423\approx2.1$ rad, so the continuum model cannot place individual fringes reliably. Within 2% of 0.3 THz, at fixed angle, $T$ ranges from 0.965 to 1.000.
- **Damping.** A lifetime $\tau_p$ replaces $\omega$ by $\omega+i/(2\tau_p)$. Expanding $\ln t$ to first order multiplies $T$ by $e^{-\tau_g/\tau_p}$, with $\tau_g$ the group delay. A 10% loss corresponds to $\tau_p=4.0$ ns.
- **Lateral roughness.** Gaussian height variations of rms $\eta$ that change slowly along the interface leave a coherent share $e^{-(2q\eta)^2}$ of a wave reflected without change of type. At 36°, half a monolayer makes 2.8% of a transverse wave reflected inside GaAs diffuse, and 1.8% of one reflected inside AlAs.
- **Piezoelectricity.** Motion in the $xz$ plane polarizes these crystals along $y$. Nothing varies along $y$, so no bound charge or electrostatic stiffening arises. Propagation planes not equivalent to this one by symmetry can need the coupling.

At room temperature much of the heat is carried at higher frequencies, where the continuum fails. For coherent, harmonic motion the star product still applies there, with lattice waves in place of the elastic ones; scattering between phonons lies outside it.
